The binomial Qn distribution of a silicate from random bridging

The formula of an alkali disilicate, M₂O·2SiO₂, gives one alkali atom per silicon and hence, as shown below, one non-bridging oxygen per silicon. It does not say how these oxygens are shared out. If each SiO₄ tetrahedron had one of them, all tetrahedra would be alike. If they were placed at random, fewer than half would have exactly one. Both glasses have the same composition, so composition alone cannot settle the structure.

To work out the random case, one must also take the right fraction as the probability of bridging. In this glass 60% of the oxygens are bridging. Using 0.60 for each corner of a tetrahedron would give 4 × 0.60 = 2.4 bridging corners on average, whereas charge neutrality requires 3. The right probability refers to corners, and a bridging oxygen occupies two of them.

## Definitions and result

Let the composition be x M₂O·(1−x) SiO₂, with M a monovalent alkali and x a mole fraction. There are 2x alkali atoms for 1−x silicon atoms, so the alkali-to-silicon ratio is

r = 2x/(1−x).

Every silicon is taken to have four oxygen neighbours, the corners of its tetrahedron. An oxygen is bridging if it belongs to two tetrahedra and non-bridging if it belongs to one. At first there are no free oxide ions, which would belong to none, and no hydroxyl groups or other network-forming elements. A tetrahedron with n bridging corners is called Qn. The number of ways to choose n corners out of four is C(4,n) = 4!/[n!(4−n)!].

The result, for random bridging in a large sample, is

P(Qn) = C(4,n) pⁿ (1−p)⁴⁻ⁿ,  p = 1 − r/4,  0 ≤ r ≤ 4.

## First derivation: independent corners

The probability p comes from counting charge and corners. Assign the formal charges +1 to M, +4 to Si and −2 to O. Per silicon the positive charge is r + 4, and the oxygens must balance it:

2(O/Si) = r + 4,
O/Si = 2 + r/2.

Let B and S be the numbers of bridging and non-bridging oxygens per silicon. Together they make up all the oxygen:

B + S = 2 + r/2.

Each silicon has four corners. A bridging oxygen fills two corners and a non-bridging oxygen one, so

2B + S = 4.

Subtracting the first equation from the second removes S:

B = 4 − (2 + r/2) = 2 − r/2.

The corner equation then gives

S = 4 − 2(2 − r/2) = r.

There is one non-bridging oxygen per alkali atom. The fraction of corners that bridge is the number of bridging corners, 2B, divided by 4:

p = 2B/4 = 1 − r/4.

In terms of the mole fraction, r/4 = x/(2−2x), and therefore

p = [(2−2x) − x]/(2−2x) = (2−3x)/(2−2x).

The fraction of oxygens that bridge is a different quantity:

B/(B+S) = (2 − r/2)/(2 + r/2) = (4−r)/(4+r).

Since B cannot be negative, r cannot exceed 4 under the stated assumptions. This corresponds to x = 2/3, where every tetrahedron is isolated.

Now assume that the four corners of one tetrahedron are independently bridging, each with probability p. Choose n particular corners. The probability that these bridge and the other 4−n do not is a product of four factors:

pⁿ (1−p)⁴⁻ⁿ.

There are C(4,n) such choices. They exclude one another, so their probabilities add, which gives the stated binomial law. Its terms sum to [p + (1−p)]⁴ = 1.

To find the mean and variance, let bᵢ be 1 if corner i bridges and 0 if it does not. Then n = b₁ + b₂ + b₃ + b₄, and each bᵢ has mean p. Because bᵢ² = bᵢ, its variance is p − p² = p(1−p). Means always add, and variances add for independent corners:

⟨n⟩ = 4p = 4 − r,
Var(n) = 4p(1−p) = 4(1 − r/4)(r/4) = r(4−r)/4.

The mean follows from stoichiometry whatever the distribution. The variance contains the assumption of independence.

## Second derivation: random cutting of a network

The second route starts from pure SiO₂ with N tetrahedra, all of whose corners bridge. The 4N corners are joined in pairs, so there are 2N bridges. Suppose that each tetrahedron is joined to the rest by four distinct bridges, none of them leading back to itself.

Each added M₂O unit cuts one bridge:

Si–O–Si + M₂O → 2 (Si–O⁻ M⁺).

The old bridging oxygen stays on one silicon, and the added oxygen completes the other. After c cuts there are 2c alkali atoms, so r = 2c/N and

c = rN/2.

The surviving fraction of bridges is

(2N − c)/(2N) = 1 − r/4 = p.

This gives the same p without solving for B and S. Since c cannot exceed 2N, it also gives r ≤ 4.

Let all C(2N,c) choices of the cut bridges be equally likely. Consider one tetrahedron and ask for n surviving bridges and m = 4−n cut ones. There are C(4,n) ways to select the survivors among its four. The remaining c−m cuts fall among the other 2N−4 bridges, so

P_N(Qn) = C(4,n) C(2N−4, c−m)/C(2N,c).

Write the last two binomial coefficients in factorials. Since (2N−4) − (c−m) = 2N−c−n, their ratio is

[c!/(c−m)!] × [(2N−c)!/(2N−c−n)!] / [(2N)!/(2N−4)!].

The first bracket is a product of m factors, c(c−1)…(c−m+1). The second has n factors, starting at 2N−c. The denominator has four, starting at 2N. As m + n = 4, each factor above and below can be divided by 2N. The factors become

first bracket: (1−p) − i/(2N), with i = 0, …, m−1,
second bracket: p − j/(2N), with j = 0, …, n−1,
denominator: 1 − l/(2N), with l = 0, …, 3.

At fixed r, the terms in 1/(2N) vanish as N grows. The ratio tends to (1−p)ᵐ pⁿ, and the binomial law follows with an error of order 1/N.

The error has a simple origin. With the number of cuts fixed, a surviving bridge makes it slightly less likely that another survives. For two given bridges,

P(both survive) = (2N−c)(2N−c−1)/[2N(2N−1)] = p(2Np−1)/(2N−1).

Subtracting p² gives their covariance:

p[(2Np−1) − p(2N−1)]/(2N−1) = −p(1−p)/(2N−1).

The variance of n contains four single variances and twice the covariance of each of the six pairs of corners:

Var_N(n) = 4p(1−p) − 12p(1−p)/(2N−1) = 4p(1−p)[1 − 3/(2N−1)].

A small sample with fixed composition is therefore narrower than the binomial.

## What each derivation assumes

Both routes assume fourfold silicon, no free oxide and the same bridging probability for every corner. They differ in where the randomness enters.

The first takes independence as a hypothesis about one tetrahedron. It needs no parent network and no account of how the glass was made. It does not, however, show that a whole network can have this property. The question is a fair one, because the two corners at the ends of a bridge are certain to bridge together, so the corners of the glass cannot all be independent.

The second answers it with a construction. The hypothesis is now that all sets of cuts are equally likely, and independence within a tetrahedron follows as N → ∞. It holds because the four corners belong to four different bridges. The price is a more specific picture, with a fully connected parent network that does not rearrange after cutting.

That picture also says something about neighbours, which the first derivation cannot. Take two tetrahedra that shared one bridge in the parent network. Their values of n have one variable bᵢ in common and three others each. For large N the covariance is the variance of the common variable, p(1−p), while each n has variance 4p(1−p). The correlation coefficient is

p(1−p)/[4p(1−p)] = 1/4.

Neighbours in the parent network are thus correlated, yet the distribution for a single tetrahedron remains binomial. The correlation comes entirely from not knowing whether the shared bridge was cut. Once that is known, the common variable is fixed and the other six are independent, so tetrahedra that are still linked in the glass have uncorrelated values of n.

## Limits and species ratios

For little alkali, r ≪ 1, expansion in r gives

P(Q4) ≈ 1 − r,  P(Q3) ≈ r,  P(Q2) ≈ 6(r/4)² = 3r²/8.

Almost every damaged tetrahedron has lost a single bridge, since losing two needs two cuts at the same place. Near r = 4 the roles are reversed. Replacing r by 4−r exchanges p and 1−p, and so exchanges Qn with Q(4−n). At r = 4 only Q0 remains.

An intermediate species, n = 1, 2 or 3, has its maximum where the derivative of ln P(Qn) with respect to p vanishes:

n/p − (4−n)/(1−p) = 0.

Multiplying by p(1−p) gives n − np = 4p − np, so p = n/4 and r = 4−n. The second derivative, −n/p² − (4−n)/(1−p)², is negative, which confirms a maximum. Each intermediate species Qn peaks at the composition where the mean ⟨n⟩ equals its own n.

The exchange 2Q3 ⇌ Q2 + Q4 leaves the number of non-bridging oxygens unchanged. For the binomial law its species ratio is

P(Q2)P(Q4)/P(Q3)² = [6p²(1−p)² × p⁴]/[4p³(1−p)]² = 6/16 = 3/8.

The composition cancels for 0 < r < 4. In a large sample of uniform composition, a measured ratio far from 3/8 is evidence against random bridging, even if the mean n is right. If the composition varies from place to place, the ratio of the averaged fractions can exceed 3/8 although bridging is random in each region. Equal numbers of tetrahedra at r = 0.5 and r = 1.5 give 0.60. The ratio cannot fall below 3/8 in this way: the averaged fractions are 6⟨p²(1−p)²⟩, 4⟨p³(1−p)⟩ and ⟨p⁴⟩, and the Cauchy–Schwarz inequality gives ⟨p³(1−p)⟩² ≤ ⟨p²(1−p)²⟩⟨p⁴⟩.

## Example: an alkali disilicate

For r = 1 the M₂O content is x = r/(2+r) = 1/3, or 33.3 mol%. The corner probability is p = 1 − 1/4 = 0.75, while the bridging fraction of oxygens is 3/5 = 0.60. The five fractions are

P(Q4) = 0.75⁴ = 0.316,
P(Q3) = 4 × 0.75³ × 0.25 = 0.422,
P(Q2) = 6 × 0.75² × 0.25² = 0.211,
P(Q1) = 4 × 0.75 × 0.25³ = 0.047,
P(Q0) = 0.25⁴ = 0.004.

The mean is 3 and the variance 0.75. Although Q3 is at its maximum, 58% of the tetrahedra are of other kinds.

These values were compared with a periodic diamond network of 64,000 tetrahedra whose bridges were cut at random. It gave 0.316, 0.422, 0.213, 0.046 and 0.004 for Q4 to Q0. Tetrahedra linked in the parent network, whether or not their bridge was later cut, had a correlation of 0.250, as derived. Among the six pairs of corners within a tetrahedron, the largest correlation in magnitude was 0.011. This was measured on half the tetrahedra, 32,000 of them, for which the sampling error of one correlation is about 1/√32,000 = 0.006. The value is compatible with zero.

A cell of 8 tetrahedra with 4 cuts shows the effect of size. Here 2N = 16, and the exact formula gives

P₈(Q4) = C(12,4)/C(16,4) = 495/1820 = 0.272,

with 0.484 for Q3. Enumeration of all 1820 choices gives the same fractions. The variance is 0.75(1 − 3/15) = 0.60, narrower than the binomial, as expected. For N = 400 the largest error in any fraction is 0.0011, and for N = 800 it is 0.0005. Halving on doubling N is the behaviour of an error of order 1/N.

## When non-bridging corners repel

Random placement ignores energy. Suppose that each pair of non-bridging corners on the same tetrahedron costs an energy w. With m such corners there are m(m−1)/2 pairs, and the statistical weight of the tetrahedron is

g(m) = C(4,m) exp[−w m(m−1)/(2kT)],

where k is Boltzmann's constant. In this model tetrahedra influence one another only through the fixed total number K of non-bridging corners.

Single out one tetrahedron with m of them. The others must hold K−m. Let R(K) be the sum of the weights of all their arrangements with K non-bridging corners. In a large sample the ratio R(K−1)/R(K) hardly changes when K changes by a few units. Call it z. Then R(K−m) ≈ zᵐ R(K), and

P(m) = g(m) zᵐ / Σ g(m′) z^m′,

with the sum over m′ from 0 to 4. The value of z is set by ⟨m⟩ = r. For w = 0 the denominator is (1+z)⁴, and the binomial law returns with p = 1/(1+z).

The species Q4, Q3 and Q2 have m = 0, 1 and 2, and the numbers of pairs are 0, 0 and 1. Hence

P(Q2)P(Q4)/P(Q3)² = [6z² exp(−w/kT)]/(4z)² = (3/8) exp(−w/kT).

Take w = 0.20 eV, a rough model value, and let the distribution freeze in at 750 K. Then kT = 0.0646 eV, exp(−w/kT) = 0.0453, and the ratio is 0.375 × 0.0453 = 0.0170.

At r = 1 this nearly fixes the distribution. Neglect Q1 and Q0. A mean of 3 then requires equal fractions a of Q2 and Q4, leaving 1−2a for Q3:

a/(1−2a) = √0.0170 = 0.130,
a = 0.130/(1 + 2 × 0.130) = 0.103.

The full solution gives 0.104 for Q4, 0.793 for Q3 and 0.103 for Q2. The Q3 fraction is 1.88 times its binomial value, and the variance of n falls from 0.75 to 0.21, while the mean is still 3. A direct sum over all ways of placing 1000 non-bridging corners on 1000 tetrahedra agrees with every fraction to within 0.002.

With w held fixed, a melt at 1500 K has a ratio of 0.080 and a Q3 fraction of 0.636. Heating moves the distribution towards the random one but does not reach it. For the ratio to attain 90% of 3/8, one needs exp(−w/kT) = 0.9, or

T = w/[k ln(1/0.9)] ≈ 22,000 K.

At ordinary pressure, silicates evaporate and decompose far below such a temperature. The number merely expresses how far the model is from randomness at temperatures of use.

## Free oxide ions

Two non-bridging oxygens can also turn into a bridging oxygen and a free oxide ion. With F free oxide ions per silicon, the oxygen balance becomes B + S + F = 2 + r/2, while 2B + S = 4 is unchanged. Twice the first equation minus the second gives

S + 2F = r,  so S = r − 2F.

Then B = (4−S)/2 = 2 − r/2 + F, and

p = B/2 = 1 − r/4 + F/2.

Assume BF/S² = 0.01, again a model value. At r = 1 the condition is

(1.5 + F)F = 0.01(1 − 2F)²,

whose solution is F = 0.0065. The shift of p is 0.0032. In the binomial law this raises Q4 by 0.0055 but lowers Q3 by only 0.00005, because Q3 is at its maximum at r = 1 and has no first-order response.

Beyond r = 4 free oxide is unavoidable. Since S cannot exceed the four corners available, S = r − 2F requires F ≥ (r−4)/2.

## Relation to real glasses

The example has the composition of a simple alkali disilicate glass, and 750 K is roughly where such a glass freezes. The energy w is an effective parameter of plausible size, not a measured constant, and it depends on the alkali. In real alkali disilicate glasses Q3 is the dominant species, with smaller amounts of Q2 and Q4. This resembles the result with w more than the binomial one. A distribution so much narrower than the binomial points to a failure of equal likelihood of all placements. The model shows that a cost w of this size is enough to move Q3 from 0.42 to 0.79, but not that a pair energy on one tetrahedron is the actual mechanism. The number is sensitive to w: since only w/kT enters, w = 0.10 eV at 750 K gives 0.64, the value found above for 0.20 eV at 1500 K. The assumed free oxide matters far less, although this rests on the assumed constant: a value of 0.1 in place of 0.01 would give F = 0.052 and raise the binomial Q4 by 0.046.

Ordinary window glass contains less alkali than this example, and it also contains calcium. A divalent ion that only balances charge enters the neutrality condition with charge +2, so r must then be replaced by the total modifier charge per silicon. Aluminium in tetrahedral sites is another network former and needs balances of its own.

The binomial law is therefore a reference for random bridging. Agreement of the mean with 4−r tests the composition and the oxygen bookkeeping. For a uniform glass, the variance and the species ratio test the randomness. A clear disagreement counts against it, but agreement of both does not prove it, since other distributions can share these values. The complete set of values is given in the numerical output.

Numbers as computed

```
alkali-to-silicon ratio r = 1.00
M2O content = 33.33 mol%
bridging fraction of corners p = 0.7500
bridging fraction of oxygens = 0.6000
Q4: binomial 0.3164, network 0.3159, 8-unit cell 0.2720
Q3: binomial 0.4219, network 0.4216, 8-unit cell 0.4835
Q2: binomial 0.2109, network 0.2125, 8-unit cell 0.2176
Q1: binomial 0.0469, network 0.0463, 8-unit cell 0.0264
Q0: binomial 0.0039, network 0.0036, 8-unit cell 0.0005
tetrahedra in large network = 64000
network mean n = 3.0000, variance = 0.7461
binomial variance = 0.7500
linked-tetrahedra correlation = 0.2502
largest same-tetrahedron corner correlation = 0.0108
largest finite-size error, N=400: 0.001058
largest finite-size error, N=800: 0.000528
r=0.5 binomial Q0..Q4: 0.0002 0.0068 0.0718 0.3350 0.5862
r=0.5 network  Q0..Q4: 0.0003 0.0067 0.0720 0.3347 0.5863
r=2.0 binomial Q0..Q4: 0.0625 0.2500 0.3750 0.2500 0.0625
r=2.0 network  Q0..Q4: 0.0637 0.2473 0.3767 0.2500 0.0623
r=3.0 binomial Q0..Q4: 0.3164 0.4219 0.2109 0.0469 0.0039
r=3.0 network  Q0..Q4: 0.3169 0.4208 0.2118 0.0465 0.0041
Q3 peak: r = 1.0000, fraction = 0.4219
Q2 peak: r = 2.0000, fraction = 0.3750
Q1 peak: r = 3.0000, fraction = 0.4219
random ratio Q2*Q4/Q3^2 = 0.3750
assumed pair energy w = 0.20 eV
glass: T = 750 K, kT = 0.06463 eV
glass: exp(-w/kT) = 0.04530
glass: Q0..Q4 = 0.00000 0.00027 0.10309 0.79302 0.10362
glass: ratio Q2*Q4/Q3^2 = 0.01699
melt: T = 1500 K, kT = 0.12926 eV
melt: exp(-w/kT) = 0.21283
melt: Q0..Q4 = 0.00001 0.00456 0.17515 0.63598 0.18430
melt: ratio Q2*Q4/Q3^2 = 0.07981
glass variance of n with w = 0.2078
glass Q3 with w / binomial Q3 = 1.880
formal T for 90% of random ratio = 22028 K
assumed free-oxide constant = 0.010
free oxide per Si = 0.00647
shift of p from free oxide = 0.00323
Q4 change from free oxide = 0.00549
Q3 change from free oxide = -0.000047
```
